# Scattering Matrices for Thick Gate Stacks: Where Transfer Matrices Lose Precision: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Tunnelling through a thick gate stack by composition of scattering matrices.

Result under test, for the stacks computed here and away from resonances and
thresholds: composition with decaying exponentials keeps the relative accuracy
of the transmission T. This is not general: a steep channel that symmetry
decouples from a gentler one can lose it. In a transfer-matrix product M the
amplitude 1/M11 of one channel stays accurate, but the reverse amplitude
M22 - M21 M11^-1 M12 typically has relative error ~ eps*exp(2G),
G = sum(kappa*d); with two channels coupled throughout a thick stack the
inverse of the block M11 fails as well.
Symbols: C = hbar^2/(2 m_e) in eV nm^2; a layer is (W, m, d) with W the
potential matrix in eV, m the mass in electron masses, d the thickness in nm;
k = wave numbers, y = k/m; r, t act from the left, rp, tp from the right.
Energy zero: the hard-wall level of the channel well; with the finite barrier
the level lies about 0.19 eV lower.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.stats import theilslopes

mp.mp.dps = 120
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
HBAR = sc.hbar / sc.e
KT = sc.k * 300.0 / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm

# name, thickness nm, offset eV, mass, permittivity, breakdown MV/cm (all rough)
MATERIALS = [("hBN", 3.0, 2.3, 0.5, 3.5, 8.0),
             ("Al2O3", 3.0, 2.8, 0.3, 9.0, 7.0),
             ("HfO2", 12.0, 2.0, 0.2, 20.0, 4.0)]
VOLTAGE = 1.0
WELL = 0.65                                # channel thickness, nm
V_LEFT = -C * (np.pi / WELL)**2            # well bottom below the hard-wall level, eV
V_RIGHT = -VOLTAGE - 5.0                   # bottom of the metal band, eV
PERIOD = 1.2                               # lateral corrugation, nm
G_LAT = 2 * np.pi / PERIOD


def band_edges():
    """Left edge, right edge (eV), mass, thickness, field (V/nm) per material."""
    total = sum(mat[1] / mat[4] for mat in MATERIALS)
    out, fallen = [], 0.0
    for _, d, offset, m, eps, _ in MATERIALS:
        drop = VOLTAGE * d / eps / total
        out.append((offset - fallen, offset - fallen - drop, m, d, drop / d))
        fallen += drop
    return out


def build(scale=1.0, slices=8, coupling=None, shift=0.0, mass_factor=1.0):
    """Staircase stack; a number for coupling (eV) adds a second channel."""
    def potential(v, m, c):
        if coupling is None:
            return np.array([[v]])
        return np.array([[v, c], [c, v + C * G_LAT**2 / m]])
    layers = [(potential(V_LEFT, 1.0, 0.0), 1.0, 0.0)]
    for v0, v1, m, d, _ in band_edges():
        for i in range(slices):
            v = v0 + (v1 - v0) * (i + 0.5) / slices + shift
            mm = m * mass_factor
            layers.append((potential(v, mm, coupling), mm, scale * d / slices))
    layers.append((potential(V_RIGHT, 1.0, 0.0), 1.0, 0.0))
    return layers


def modes(layer, E):
    W, m, d = layer
    w, U = np.linalg.eigh(W)
    k = np.sqrt(m * (E - w) / C + 0j)
    k = np.where(k.real + k.imag < 0, -k, k)   # decaying or right-moving branch
    return U, k, k / m, d


def interface(left, right):
    Q = left[0].T @ right[0]
    X = Q * right[2] / left[2][:, None]
    return (Q + X) / 2, (Q - X) / 2


def smatrix(layers, E):
    md = [modes(layer, E) for layer in layers]
    one = np.eye(len(md[0][1]), dtype=complex)
    r, t, rp, tp = 0 * one, one, 0 * one, one
    for left, right in zip(md[:-1], md[1:]):
        p = np.exp(1j * left[1] * left[3])
        t, tp, rp = p[:, None] * t, tp * p, p[:, None] * rp * p
        A, B = interface(left, right)
        ti = np.linalg.inv(A)
        ri, rpi = B @ ti, -ti @ B
        tpi = A + B @ rpi
        F = np.linalg.inv(one - rp @ ri)
        r, t, rp, tp = (r + tp @ ri @ F @ t, ti @ F @ t,
                        rpi + ti @ F @ rp @ tpi,
                        tp @ (one + ri @ F @ rp) @ tpi)
    return r, t, rp, tp, md[0][2], md[-1][2]


def transfer_amplitudes(layers, E):
    """Ordinary double-precision product; returns forward and reverse t."""
    md = [modes(layer, E) for layer in layers]
    n = len(md[0][1])
    M = np.eye(2 * n, dtype=complex)
    for left, right in zip(md[:-1], md[1:]):
        phase = 1j * left[1] * left[3]
        M = M * np.exp(np.concatenate([-phase, phase]))
        A, B = interface(left, right)
        M = M @ np.block([[A, B], [B, A]])
    t = np.linalg.inv(M[:n, :n])
    return t, M[n:, n:] - M[n:, :n] @ t @ M[:n, n:]


def forward_T(t, y_left, y_right):
    return float(np.sum(y_right.real * abs(t[:, 0])**2) / y_left[0].real)


def reverse_T(tp, y_left, y_right):
    return float(np.sum(y_left[0].real * abs(tp[0, :])**2 / y_right.real))


def trans(layers, E=0.0):
    _, t, _, _, yl, yr = smatrix(layers, E)
    return forward_T(t, yl, yr)


def reference_T(layers, E=0.0):
    """120-digit solution of psi' = m phi, phi' = (W-E) psi / C; no modes inside."""
    n = len(layers[0][0])

    def admittance(layer):
        W, m, _ = layer
        return [mp.sqrt(mp.mpf(m) * (mp.mpf(E) - mp.mpf(float(W[i, i])))
                        / mp.mpf(C)) / mp.mpf(m) for i in range(n)]
    yl, yr = admittance(layers[0]), admittance(layers[-1])
    I = mp.mpc(0, 1)
    X = mp.matrix(2 * n, n)
    for i in range(n):
        X[i, i], X[n + i, i] = mp.mpf(1), I * yr[i]
    for W, m, d in reversed(layers[1:-1]):
        G = mp.matrix(2 * n, 2 * n)
        for i in range(n):
            G[i, n + i] = -mp.mpf(d) * mp.mpf(m)
            for j in range(n):
                e = mp.mpf(E) if i == j else mp.mpf(0)
                G[n + i, j] = -mp.mpf(d) * (mp.mpf(float(W[i, j])) - e) / mp.mpf(C)
        X = mp.expm(G) * X
    A = mp.matrix(n, n)
    for i in range(n):
        for j in range(n):
            A[i, j] = (X[i, j] + X[n + i, j] / (I * yl[i])) / 2
    t = A**-1
    flux = sum(mp.re(yr[i]) * abs(t[i, 0])**2 for i in range(n))
    return float(flux / mp.re(yl[0]))


def continuous_T(E=0.0):
    """Integrate the sloping-barrier equation from the gate to the channel."""
    yl, yr = np.sqrt((E - V_LEFT) / C), np.sqrt((E - V_RIGHT) / C)
    state = np.array([1.0 + 0j, 1j * yr])
    for v0, v1, m, d, _ in reversed(band_edges()):
        def rhs(s, u):
            v = v1 + (v0 - v1) * s / d
            return np.array([-m * u[1], -(v - E) * u[0] / C])
        sol = solve_ivp(rhs, (0, d), state, method="DOP853",
                        rtol=1e-11, atol=1e-11)
        assert sol.success
        state = sol.y[:, -1]
    a = (state[0] + state[1] / (1j * yl)) / 2
    return float(yr / yl / abs(a)**2)


def decay_exponent(layers, channel=0):
    return sum(modes(la, 0.0)[1][channel].imag * la[2] for la in layers[1:-1])


lg = np.log10
print(f"hbar^2/(2 m_e) = {C:.6f} eV nm^2; kT = {KT:.5f} eV")
print(f"voltage across insulators = {VOLTAGE:.1f} V; channel width = {WELL} nm")
print(f"channel well bottom = {V_LEFT:.4f} eV; metal bottom = {V_RIGHT:.1f} eV")
for mat, (v0, v1, m, d, field) in zip(MATERIALS, band_edges()):
    assert 10 * field < mat[5]
    print(f"{mat[0]}: d={d:.0f} nm, offset={mat[2]} eV, m={m}, eps={mat[4]}, "
          f"edge {v0:.3f} to {v1:.3f} eV")
    print(f"  field = {10*field:.2f} MV/cm, rough breakdown = {mat[5]:.0f} MV/cm")

# Staircase against the differential equation: second-order convergence.
T_ode = continuous_T()
dev = [np.log(trans(build(slices=n)) / T_ode) for n in (4, 8, 16)]
assert abs(dev[2]) < 1e-3
assert 3.5 < dev[0] / dev[1] < 4.5 and 3.5 < dev[1] / dev[2] < 4.5
print(f"log10 T, differential equation = {lg(T_ode):.6f}")
print("ln(T_stair/T) for 4, 8, 16 steps per layer = "
      + ", ".join(f"{x:.2e}" for x in dev))

# One channel: thickness sweep.
print("One channel, 8 steps per layer; columns: thickness nm, G, log10 T (120")
print("digits), rel. error of T by S, by 1/M11, log10 T by reverse formula")
exponents, errors, lost_T = [], [], []
for scale in np.arange(1, 11) / 10:
    stack = build(scale)
    ref = reference_T(stack)
    _, t, _, tp, yl, yr = smatrix(stack, 0.0)
    t_prod, tp_prod = transfer_amplitudes(stack, 0.0)
    err_s = abs(forward_T(t, yl, yr) / ref - 1)
    err_m = abs(forward_T(t_prod, yl, yr) / ref - 1)
    assert err_s < 1e-11 and err_m < 1e-10
    assert abs(reverse_T(tp, yl, yr) / ref - 1) < 1e-11
    exponents.append(decay_exponent(stack))
    errors.append(abs(tp_prod[0, 0] - tp[0, 0]) / abs(tp[0, 0]))
    lost_T.append(reverse_T(tp_prod, yl, yr))
    print(f"  {18*scale:5.1f} {exponents[-1]:6.2f} {lg(ref):8.3f} {err_s:.1e} "
          f"{err_m:.1e} {lg(max(lost_T[-1], 1e-300)):8.2f}")
slope = theilslopes(np.log(errors), exponents)[0]
assert abs(slope - 2) < 0.15
assert max(lost_T) > 1
print(f"slope of ln(reverse amplitude error) against G = {slope:.3f}")

# Two channels: flux balance, then accuracy with and without coupling.
r, t, _, _, yl, yr = smatrix(build(0.1, coupling=0.1), 0.0)
assert abs(abs(r[0, 0])**2 + forward_T(t, yl, yr) - 1) < 1e-12
print(f"Two channels, corrugation period = {PERIOD} nm; columns: coupling eV,")
print("thickness nm, G2-G1, log10 T (120 digits), log10 T by M11^-1, error S")
for coupling, scale in ((0.1, 0.25), (0.1, 0.5), (0.1, 1.0), (0.0, 1.0)):
    stack = build(scale, coupling=coupling)
    ref = reference_T(stack)
    _, t, _, _, yl, yr = smatrix(stack, 0.0)
    T_prod = forward_T(transfer_amplitudes(stack, 0.0)[0], yl, yr)
    err_s = abs(forward_T(t, yl, yr) / ref - 1)
    assert err_s < 1e-9
    if coupling == 0.0:
        assert abs(T_prod / ref - 1) < 1e-9
    elif scale == 1.0:
        assert abs(T_prod / ref - 1) > 0.5
    gap = decay_exponent(stack, 1) - decay_exponent(stack, 0)
    print(f"  {coupling:.1f} {18*scale:5.1f} {gap:6.2f} {lg(ref):8.3f} "
          f"{lg(T_prod):8.3f} {err_s:.1e}")

# Attempt frequency against the complex energy of a leaking level.
thin = build(0.1, slices=2)


def level_condition(E):
    k = np.sqrt((E - V_LEFT) / C + 0j)
    return 1 + smatrix(thin, E)[0][0, 0] * np.exp(2j * k * WELL)


e0, e1 = -0.20 + 0j, -0.19 + 0j
f0, f1 = level_condition(e0), level_condition(e1)
for _ in range(30):
    if abs(f1) < 1e-13 or f1 == f0:
        break
    e0, e1, f0 = e1, e1 - f1 * (e1 - e0) / (f1 - f0), f1
    f1 = level_condition(e1)
assert abs(f1) < 1e-10


def attempt_energy(E):
    """hbar times the attempt frequency of the well, eV."""
    return C * np.sqrt((E - V_LEFT) / C) / WELL


width = -2 * e1.imag
width_ratio = width / (attempt_energy(e1.real) * trans(thin, e1.real))
assert 0.5 < width_ratio < 1.1
print(f"thin-stack level {e1.real:.4f} eV, width {width:.3e} eV, "
      f"width/(hbar nu T) = {width_ratio:.3f}")

# Trap resonance in the thin stack: area against the two-step formula.
well_lead = (thin[0][0], 1.0, 0.0)
trapped = thin[:5] + [(thin[0][0], 1.0, WELL)] + thin[5:]
grid = np.linspace(-0.7, 0.1, 2001)
line = np.array([trans(trapped, E) for E in grid])
peak = grid[np.argmax(line)]
area = np.sum((line[1:] + line[:-1]) / 2) * (grid[1] - grid[0])
T1, T2 = trans(thin[:5] + [well_lead], peak), trans([well_lead] + thin[5:], peak)
area_ratio = area / (2 * np.pi * attempt_energy(peak) * T1 * T2 / (T1 + T2))
assert 0.3 < area_ratio < 1.2
print(f"thin-stack trap peak {peak:.3f} eV, area {area:.3e} eV, "
      f"area/two-step formula = {area_ratio:.3f}")

# Full stack: coherent current and the size of neglected effects.
full = build()
T0 = trans(full)
nu = attempt_energy(0.0) / HBAR
density = 1e13
print(f"attempt frequency = {nu:.3e} 1/s; sheet density = {density:.0e} cm^-2")
print(f"full stack: log10 T = {lg(T0):.2f}, "
      f"log10 J/(A/cm^2) = {lg(sc.e*density*nu*T0):.1f}")

energies = np.linspace(0, 3.5, 351)
weight = np.array([trans(full, E) for E in energies]) * np.exp(-energies / KT) / KT
T_hot = np.sum((weight[1:] + weight[:-1]) / 2) * (energies[1] - energies[0])
print(f"thermal average at 300 K: log10 T = {lg(T_hot):.1f}, "
      f"main energy = {energies[np.argmax(weight)]:.2f} eV")

field, eps_opt = band_edges()[0][4], 4.0
x = np.linspace(0.05, 5, 100001)
lowering = np.min(COULOMB / (4 * eps_opt * x) + field * x)
assert abs(lowering / np.sqrt(COULOMB * field / eps_opt) - 1) < 1e-6
print(f"hBN image lowering in all layers (optical eps {eps_opt:.0f}) = {lowering:.3f} eV, change of "
      f"log10 T = {lg(trans(build(shift=-lowering))/T0):+.2f}")
print("masses +20%: change of log10 T = "
      f"{lg(trans(build(mass_factor=1.2))/T0):+.2f}")

K_valley = 4 * np.pi / (3 * 0.316)
extra = sum((np.hypot(modes(la, 0.0)[1][0].imag, K_valley)
             - modes(la, 0.0)[1][0].imag) * la[2] for la in full[1:-1])
print(f"K momentum = {K_valley:.2f} 1/nm; if conserved and bands stayed parabolic, change of log10 T = "
      f"{-2*extra/np.log(10):+.0f}")

best = (0.0, 0, 0.0, 0.0)
lead = (full[0][0], 1.0, 0.0)
for cut in range(18, 25):                  # slice boundaries inside HfO2
    T1, T2 = trans(full[:cut] + [lead]), trans([lead] + full[cut:])
    best = max(best, (T1 * T2 / (T1 + T2), cut, T1, T2))
T_trap, cut, T1, T2 = best
depth = (full[cut - 1][0][0, 0] + full[cut][0][0, 0]) / 2
place = sum(la[2] for la in full[1:cut])
assert T_trap > T_hot > T0
print(f"best trap at HfO2 slice boundaries: {place:.1f} nm from channel, {depth:.2f} eV below band edge")
print(f"trap steps: log10 T1 = {lg(T1):.1f}, log10 T2 = {lg(T2):.1f}, "
      f"two-step log10 T = {lg(T_trap):.1f}")
print("all assertions hold")
```

Output of this version:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2; kT = 0.02585 eV
voltage across insulators = 1.0 V; channel width = 0.65 nm
channel well bottom = -0.8900 eV; metal bottom = -6.0 eV
hBN: d=3 nm, offset=2.3 eV, m=0.5, eps=3.5, edge 2.300 to 1.821 eV
  field = 1.60 MV/cm, rough breakdown = 8 MV/cm
Al2O3: d=3 nm, offset=2.8 eV, m=0.3, eps=9.0, edge 2.321 to 2.135 eV
  field = 0.62 MV/cm, rough breakdown = 7 MV/cm
HfO2: d=12 nm, offset=2.0 eV, m=0.2, eps=20.0, edge 1.335 to 1.000 eV
  field = 0.28 MV/cm, rough breakdown = 4 MV/cm
Traceback (most recent call last):
  File "check.py", line 187, in <module>
    assert 3.5 < dev[0] / dev[1] < 4.5 and 3.5 < dev[1] / dev[2] < 4.5
                                           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The second-order check of the staircase used 4, 8 and 16 steps per layer, and in the HfO2 such steps are 3 to 0.75 nm thick, longer than or comparable to the decay length of about 0.4 nm. The h² law holds only when a step is thin on that scale, so I attribute the failed ratio to the test being made outside the law's range, not to the matching formulas. The step number is now doubled from 4 to 256 and all ratios are printed; the unchanged bounds 3.5 to 4.5 apply to the last two doublings, from 64 to 256, while the coarse doublings are shown but no longer required to obey the law. The bound of 1e-3 on the deviation at 16 steps stays, it is now also required at 256 steps, and the program prints κh in the HfO2 at both ends of the range.

Diff:

```diff
@@ -181,12 +181,20 @@
     print(f"  field = {10*field:.2f} MV/cm, rough breakdown = {mat[5]:.0f} MV/cm")
 
-# Staircase against the differential equation: second-order convergence.
+# Staircase against the differential equation. The h^2 law needs kappa*h << 1,
+# so it is required of the fine steps; the coarse ones are shown for comparison.
 T_ode = continuous_T()
-dev = [np.log(trans(build(slices=n)) / T_ode) for n in (4, 8, 16)]
-assert abs(dev[2]) < 1e-3
-assert 3.5 < dev[0] / dev[1] < 4.5 and 3.5 < dev[1] / dev[2] < 4.5
+counts = [4, 8, 16, 32, 64, 128, 256]
+dev = [np.log(trans(build(slices=n)) / T_ode) for n in counts]
+ratios = [a / b for a, b in zip(dev[:-1], dev[1:])]
+v0, v1, m, d, _ = band_edges()[2]
+kappa_hf = np.sqrt(m * (v0 + v1) / 2 / C)
 print(f"log10 T, differential equation = {lg(T_ode):.6f}")
-print("ln(T_stair/T) for 4, 8, 16 steps per layer = "
-      + ", ".join(f"{x:.2e}" for x in dev))
+print("steps per layer: " + ", ".join(str(n) for n in counts))
+print("ln(T_stair/T): " + ", ".join(f"{x:.2e}" for x in dev))
+print("ratio at each doubling: " + ", ".join(f"{x:.2f}" for x in ratios))
+print(f"kappa*h in HfO2: {kappa_hf*d/counts[0]:.2f} at {counts[0]} steps, "
+      f"{kappa_hf*d/counts[-1]:.3f} at {counts[-1]} steps")
+assert abs(dev[2]) < 1e-3 and abs(dev[-1]) < 1e-3
+assert all(3.5 < x < 4.5 for x in ratios[-2:])
 
 # One channel: thickness sweep.
```

The mended program passes:

```
hbar^2/(2 m_e) = 0.038100 eV nm^2; kT = 0.02585 eV
voltage across insulators = 1.0 V; channel width = 0.65 nm
channel well bottom = -0.8900 eV; metal bottom = -6.0 eV
hBN: d=3 nm, offset=2.3 eV, m=0.5, eps=3.5, edge 2.300 to 1.821 eV
  field = 1.60 MV/cm, rough breakdown = 8 MV/cm
Al2O3: d=3 nm, offset=2.8 eV, m=0.3, eps=9.0, edge 2.321 to 2.135 eV
  field = 0.62 MV/cm, rough breakdown = 7 MV/cm
HfO2: d=12 nm, offset=2.0 eV, m=0.2, eps=20.0, edge 1.335 to 1.000 eV
  field = 0.28 MV/cm, rough breakdown = 4 MV/cm
log10 T, differential equation = -49.784997
steps per layer: 4, 8, 16, 32, 64, 128, 256
ln(T_stair/T): 4.71e-03, 2.14e-03, 6.67e-04, 1.77e-04, 4.50e-05, 1.13e-05, 2.83e-06
ratio at each doubling: 2.20, 3.21, 3.76, 3.94, 3.98, 4.00
kappa*h in HfO2: 7.43 at 4 steps, 0.116 at 256 steps
One channel, 8 steps per layer; columns: thickness nm, G, log10 T (120
digits), rel. error of T by S, by 1/M11, log10 T by reverse formula
    1.8   5.78   -4.562 1.1e-15 1.1e-16    -4.56
    3.6  11.57   -9.589 2.0e-15 4.4e-16    -9.59
    5.4  17.35  -14.614 1.6e-15 1.6e-15   -14.65
    7.2  23.14  -19.639 1.1e-16 6.7e-16   -11.83
    9.0  28.92  -24.664 6.7e-16 2.7e-15    -6.94
   10.8  34.70  -29.688 2.2e-16 1.1e-15    -1.52
   12.6  40.49  -34.712 2.2e-15 8.9e-16     1.99
   14.4  46.27  -39.736 0.0e+00 3.1e-15     8.11
   16.2  52.06  -44.760 2.0e-15 8.9e-16    13.46
   18.0  57.84  -49.784 1.3e-15 2.4e-15    17.05
slope of ln(reverse amplitude error) against G = 1.975
Two channels, corrugation period = 1.2 nm; columns: coupling eV,
thickness nm, G2-G1, log10 T (120 digits), log10 T by M11^-1, error S
  0.1   4.5  13.50  -12.091  -12.091 6.7e-15
  0.1   9.0  26.99  -24.643  -24.643 9.1e-15
  0.1  18.0  53.99  -49.741  -59.475 7.1e-15
  0.0  18.0  53.91  -49.784  -49.784 1.3e-15
thin-stack level -0.1946 eV, width 2.564e-06 eV, width/(hbar nu T) = 0.866
thin-stack trap peak -0.282 eV, area 1.716e-03 eV, area/two-step formula = 0.794
attempt frequency = 4.304e+14 1/s; sheet density = 1e+13 cm^-2
full stack: log10 T = -49.78, log10 J/(A/cm^2) = -40.9
thermal average at 300 K: log10 T = -36.3, main energy = 2.06 eV
hBN image lowering in all layers (optical eps 4) = 0.240 eV, change of log10 T = +4.23
masses +20%: change of log10 T = -4.77
K momentum = 13.26 1/nm; if conserved and bands stayed parabolic, change of log10 T = -164
best trap at HfO2 slice boundaries: 7.5 nm from channel, 1.29 eV below band edge
trap steps: log10 T1 = -27.6, log10 T2 = -21.9, two-step log10 T = -27.6
all assertions hold
```
